# Transfer length of a planar ohmic contact, derived in two ways

A metal pad lies on a thin conducting sheet. Current arrives along the sheet, passes under the front edge of the pad and climbs into the metal. Two material quantities govern how far it travels before it has left the sheet: the specific contact resistivity $\rho_c$ of the interface (ohm times area) and the resistance $R_k$ of a square of the sheet beneath the metal (ohm). Try a length of the form $\rho_c^{\alpha}R_k^{\beta}$. The ohms cancel if $\alpha+\beta=0$, and one power of length remains if $2\alpha=1$. Hence

$$L_T=\sqrt{\rho_c/R_k}$$

up to a pure number. Now let the pad have length $d$ along the current and width $W$ across it. Equal strips side by side conduct in parallel, so the contact resistance $R_c$ varies as $1/W$, and $R_cW$ is an ohm times a length. The same counting gives

$$R_cW=\sqrt{\rho_cR_k}\;f(d/L_T).$$

Dimensions cannot supply the function $f$, nor show that $L_T$ is a decay length. They also presuppose that no other length matters, in particular not the sheet thickness. Two derivations settle the first point, and the second of them also measures the cost of the presupposition.

## First derivation: local laws

Let $x$ run from the front edge, $x=0$, to the far edge, $x=d$. The metal is an equipotential, and $V(x)$ is the voltage of the sheet measured from it. $I(x)$ is the current still in the sheet, positive towards $+x$. The current is steady, nothing varies along the width, and the interface is linear: its current density into the metal is $J=V/\rho_c$.

A strip of sheet of length $dx$ has resistance $R_k\,dx/W$. The voltage falls in the direction of the current, so

$$\frac{dV}{dx}=-\frac{R_k}{W}I .$$

The same strip loses the current $JW\,dx$ to the metal:

$$\frac{dI}{dx}=-\frac{W}{\rho_c}V .$$

Differentiating the first equation and inserting the second, the two minus signs cancel:

$$\frac{d^2V}{dx^2}=-\frac{R_k}{W}\frac{dI}{dx}=\frac{R_k}{\rho_c}V=\frac{V}{L_T^2}.$$

This is the distributed-current equation, and $L_T$ appears in it with numerical factor one. Because the condition at the far edge is simple, write the general solution as

$$V=A\cosh\frac{d-x}{L_T}+B\sinh\frac{d-x}{L_T}.$$

Its slope is

$$\frac{dV}{dx}=-\frac{A}{L_T}\sinh\frac{d-x}{L_T}-\frac{B}{L_T}\cosh\frac{d-x}{L_T}.$$

No current leaves the sheet at $x=d$, so the slope vanishes there and $B=0$. At $x=0$ the full current $I_0$ enters, so $-(A/L_T)\sinh(d/L_T)=-R_kI_0/W$, which fixes $A$. With $a=d/L_T$,

$$V(x)=\frac{R_kL_TI_0}{W}\,\frac{\cosh[(d-x)/L_T]}{\sinh a},\qquad I(x)=I_0\frac{\sinh[(d-x)/L_T]}{\sinh a},$$

where $I$ follows from $I=-(W/R_k)\,dV/dx$. The contact resistance seen from the front edge is

$$R_c=\frac{V(0)}{I_0}=\frac{R_kL_T}{W}\coth a .$$

So $f=\coth$. For $d\gg L_T$, and away from the far edge, both $V$ and $I$ fall as $e^{-x/L_T}$; in a short contact, $d\ll L_T$, the current instead falls almost linearly to zero over the length $d$, and $L_T$ is no longer a 1/e length.

## Second derivation: least dissipation

Now treat the current distribution $I(x)$ as unknown and ask which one a network of resistors selects. The sheet strip dissipates $R_kI^2dx/W$. The interface above it has resistance $\rho_c/(W\,dx)$ and carries $-I'dx$, where the prime means $d/dx$, so it dissipates $\rho_cI'^2dx/W$. The total power is

$$P[I]=\frac1W\int_0^d\left(R_kI^2+\rho_cI'^2\right)dx,\qquad I(0)=I_0,\quad I(d)=0 .$$

The true distribution makes $P$ stationary, for the following reason. Add a small circulating current $\varepsilon$ that enters the sheet from the metal at $x_1$, runs along the sheet and returns to the metal at $x_2$. A resistor $r$ carrying $i$ changes its power by $2ri\varepsilon$ to first order, which is $2\varepsilon$ times its voltage. The total change is therefore $2\varepsilon$ times the sum of voltages around the loop. Kirchhoff's loop law says that this sum is zero, and any redistribution of current can be built from such loops.

Replace $I$ by $I+\eta$, with $\eta(0)=\eta(d)=0$ because the end currents are fixed:

$$P[I+\eta]-P[I]=\frac2W\int_0^d(R_kI\eta+\rho_cI'\eta')dx+\frac1W\int_0^d(R_k\eta^2+\rho_c\eta'^2)dx .$$

Integration by parts turns $\rho_cI'\eta'$ into $-\rho_cI''\eta$, with no boundary term. The first integral vanishes for every $\eta$ if

$$\rho_cI''=R_kI,\qquad\text{that is}\qquad I''=I/L_T^2 .$$

The second integral is positive unless $\eta=0$, so the stationary point is the unique minimum. With the two end conditions, the solution is the $\sinh$ profile found above. To find the minimum power, replace $R_kI$ by $\rho_cI''$:

$$P_{\min}=\frac{\rho_c}{W}\int_0^d(II''+I'^2)dx=\frac{\rho_c}{W}\Big[II'\Big]_0^d=-\frac{\rho_c}{W}I_0I'(0).$$

Since $I'(0)=-(I_0/L_T)\coth a$ and $\rho_c/L_T=R_kL_T$,

$$R_c=\frac{P_{\min}}{I_0^2}=\frac{R_kL_T}{W}\coth a .$$

This route gives $L_T$ a further meaning. Spreading the current over a greater length lowers the interface loss and raises the sheet loss; $L_T$ is the scale of the compromise. Integrating $\cosh^2$ over the contact gives the interface part of the power,

$$P_{\rm int}=\frac{\rho_cI_0^2}{WL_T^2\sinh^2a}\left(\frac d2+\frac{L_T}{4}\sinh2a\right),\qquad \frac{P_{\rm int}}{P_{\min}}=\frac12+\frac{a}{\sinh2a}.$$

A long contact divides the loss equally between interface and sheet.

## Long and short contacts

For $a\gg1$, $\coth a\to1$ and $R_cW\to\sqrt{\rho_cR_k}$: extra length no longer helps. For $a\ll1$, $\coth a\simeq1/a+a/3$, which gives

$$R_c\simeq\frac{\rho_c}{Wd}+\frac{R_kd}{3W}.$$

The first term is the interface used uniformly. The second is the loss in a sheet whose current falls linearly to zero. Indeed, the trial $I=I_0(1-x/d)$ inserted in $P$ gives precisely this sum, so by the minimum property it is an upper bound on $R_c$ for every $d$.

## Example

Take a rough AlGaN/GaN transistor contact: electron sheet density $10^{13}$ cm$^{-2}$, mobility 1600 cm$^2$/Vs, $\rho_c=2\times10^{-6}$ ohm cm$^2$, $d=2$ µm and $W=100$ µm. Let the sheet under the metal equal the sheet outside, whose resistance per square is called $R_{sh}$. Then

$$R_{sh}=\frac{1}{(1.602\times10^{-19})(10^{13})(1600)}=390.1\ \text{ohm},$$

$$L_T=\sqrt{\frac{2\times10^{-6}}{390.1}}=7.16\times10^{-5}\ \text{cm}=0.716\ \text{µm}.$$

Thus $a=2.793$, $\coth a=1.0075$ and

$$R_cW=390.1\times7.16\times10^{-5}\times1.0075=0.0281\ \text{ohm cm}=0.281\ \text{ohm mm},$$

or 2.81 ohm for this width. As a test, the contact was divided into discrete resistors and Kirchhoff's laws were solved numerically; the front resistance agreed to the printed 2.8142 ohm. In a similar network 50 µm long, the decay length read from the voltages was 0.716 µm.

The first $L_T$ collects 64.1% of the current, slightly more than the $1-1/e=63.2\%$ of an endless contact. The density at the front edge exceeds the mean by the factor

$$\frac{V(0)/\rho_c}{I_0/(Wd)}=\frac{R_cWd}{\rho_c}=a\coth a=2.81 .$$

With all else fixed, contacts of 0.5, 1, 2 and 4 µm have $R_cW=0.463$, 0.316, 0.281 and 0.279 ohm mm. For the shortest, the linear trial gives $0.400+0.065=0.465$ ohm mm, just above the true value, as a bound should be. To come within 5% of the long-contact value requires $\coth a=1.05$, or $d=1.857L_T=1.33$ µm.

## What each derivation assumes

Both derivations take a thin sheet, an equipotential metal and steady current. They part company over linearity and thickness.

**Linearity.** The first route needs only a local relation between $J$ and $V$. The second, with an ohmic sheet, also needs the interface power to be quadratic in its current. Otherwise the first-order changes of power in sheet and interface are not the same multiple of their voltages, and their sum need not vanish around a loop. What fails is least dissipation, not the variational idea: the sum of $\int V\,di$ over all elements changes by $\varepsilon$ times the loop voltage whatever the law, so it remains stationary, and for ohmic elements it equals half the power. Consider, as an illustration, the interface law $J=(V_0/\rho_c)\sinh(V/V_0)$, whose resistivity at low voltage is $\rho_c$. The local laws now give

$$V''=\frac{V_0}{L_T^2}\sinh\frac{V}{V_0}.$$

Multiply by $V'$ and integrate from deep under a long contact, where $V$ and $V'$ vanish:

$$\frac{V'^2}{2}=\frac{V_0^2}{L_T^2}\left(\cosh\frac V{V_0}-1\right)=\frac{2V_0^2}{L_T^2}\sinh^2\frac{V}{2V_0}.$$

The voltage falls with $x$, so the negative root applies. At the front edge $V'(0)=-R_ki$, with $i=I_0/W$, and therefore

$$V(0)=2V_0\,\text{arsinh}\frac{iR_kL_T}{2V_0}.$$

Choose $V_0=50$ mV. At 0.01 A/mm the linear long-contact answer, 2.79 mV, is high by about 0.01%. At 1 A/mm, with the sheet still taken as ohmic although its edge field is then about 4 kV/cm, the linear answer is 279 mV, while this law gives $100\,\text{arsinh}(2.79)=175$ mV, 37% less. For this illustrative law the constant $R_c$ holds at low current; it is 4% too high when $V(0)=V_0$. The law and the value of $V_0$ are assumed, not taken from a real contact, and velocity saturation in the sheet would act in the opposite direction.

**Thickness.** Here the second route does more. Let the layer have thickness $t$ and uniform, isotropic resistivity $R_kt$, with the same layer leading up to the contact. Let $y$ be the height above its insulating bottom. The current also crowds just ahead of the contact, so define $R_c$ as the total resistance minus that which the layer ahead of the contact would have with evenly spread current. The true current pattern has a total horizontal current $I(x)$. For given $I(x)$, horizontal loss is least when the current is spread evenly over the height, and vertical loss cannot be negative. Ahead of the contact, too, the loss is at least that of evenly spread current. So the true power, less that evenly spread loss ahead of the contact, is at least $P[I]$, hence at least $P_{\min}$: the thin-sheet formula is a lower bound.

For an upper bound, use the trial pattern below, with $I=I_0$ ahead of the contact, so that the current there is evenly spread:

$$J_x=\frac{I(x)}{Wt},\qquad J_y=-\frac{y}{t}\frac{I'(x)}{W}.$$

It conserves charge, because $\partial J_x/\partial x+\partial J_y/\partial y=0$, and it delivers the current density $-I'/W$ to the interface at $y=t$. The loop argument holds in two dimensions as well, so no trial pattern dissipates less than the true one. The added vertical loss per unit length is

$$R_kt\,W\int_0^tJ_y^2\,dy=\frac{R_kt^2}{3}\,\frac{I'^2}{W},$$

which has the form of the interface term. The upper bound is therefore the old formula with $\rho_c$ replaced by $\rho_c+R_kt^2/3$.

A two-dimensional resistor network with $d=3L_T$ tested the bracket. In units of $R_kL_T/W$, at $t=L_T$ it gave 1.14, between the bounds 1.005 and 1.168; at $t=0.5L_T$ it gave 1.04, between 1.005 and 1.047. The thin-sheet formula is then too low by 12% and 4% of the two-dimensional value. For a 10 nm layer in the example, the bound limits the excess to 0.0034% of $R_c$. This figure holds only within the model of a local, isotropic resistivity. The example's electron gas has a mean free path of about 80 nm and a Fermi wavelength of about 8 nm, so that model does not describe vertical flow in it; such effects, and the resistance to crossing the AlGaN barrier, belong in $\rho_c$.

## Which sheet resistance is measured

Forming a contact can alter the sheet beneath it, so $R_k$ need not equal $R_{sh}$. Two identical contacts separated by a gap $s$ have the total resistance

$$R_{tot}=\frac{R_{sh}s}{W}+2R_c .$$

A plot against $s$ has slope $R_{sh}/W$ and intercept $2R_c$. Half the distance from the origin to the point where the line extrapolates to zero is $L_{app}=R_cW/R_{sh}$. If this is taken for the transfer length, the inferred resistivity is

$$\rho_{app}=R_{sh}L_{app}^2=\frac{(R_cW)^2}{R_{sh}}=\rho_c\,\frac{R_k}{R_{sh}}\coth^2a ,$$

because $R_k^2L_T^2=R_k\rho_c$. For the example with $R_k=R_{sh}$, the result is $2.03\times10^{-6}$ ohm cm$^2$, 1.5% high because the contact is not endless. If $R_k=R_{sh}/2$ at fixed $\rho_c$ and $d$, the true $L_T$ grows to 1.013 µm while the apparent one is 0.526 µm, and $\rho_{app}=1.08\times10^{-6}$ ohm cm$^2$, 46% below the true value.

If the sheet under the metal is uniform and the metal is an equipotential, a second measurement removes the ambiguity. The second condition is demanding: in the end-fed finger of the next section the metal adds about 1.5 ohm, several times the end resistance found below. The voltage at the far edge defines an end resistance

$$R_e=\frac{V(d)}{I_0}=\frac{R_kL_T}{W\sinh a},\qquad \frac{R_c}{R_e}=\cosh a .$$

In the unaltered example $R_e=0.343$ ohm, so $\cosh a=2.814/0.3433=8.20$ and $a=2.79$. Then $L_T=d/a$, and $\rho_c=R_cWL_T\tanh a$ follows without assuming $R_k=R_{sh}$.

## Metal resistance and the real device

Let the metal have sheet resistance $R_m$ and carry the collected current out at $x=d$. Its current is $I_0-I$, and its own voltage falls along $x$, so

$$\frac{dV}{dx}=-\frac{R_kI}{W}+\frac{R_m(I_0-I)}{W},\qquad V''=\frac{R_k+R_m}{\rho_c}V .$$

For $R_m=0.1$ ohm the decay length shrinks by only 0.013%. Along the width the matter is different. Suppose the 100 µm finger is fed at one end and the channel edge is at one potential. The metal then has series resistance $R_m/d$ per unit length, and each unit length connects to the channel through $R_cW$. This is the same line again, with $R_m/d$ in place of $R_k/W$ and $R_cW$ in place of $\rho_c/W$:

$$R_{finger}=\sqrt{\frac{R_m}{d}R_cW}\;\coth\frac{W}{\Lambda},\qquad \Lambda=\sqrt{\frac{R_cWd}{R_m}} .$$

It gives 4.31 ohm, 53% above $R_c$. In a device the channel resistance in series evens out the current along the width, and the excess then approaches $R_mW/(3d)=1.67$ ohm, or 59%. Lowering $R_m$ to 0.01 ohm, as a thick plated layer might, reduces the excess to 5.9%.

The example's sheet resistance of a few hundred ohms and its $R_cW$ of a few tenths of an ohm mm are of the usual order for AlGaN/GaN transistors. In an alloyed contact the sheet under the metal may be neither unchanged nor uniform; halving $R_k$ lowers $R_cW=R_{sh}L_{app}$ from 0.281 to 0.205 ohm mm at fixed $\rho_c$. A hotter sheet can act the other way. If mobility falls as $T^{-1.8}$, a rough assumed law, and $\rho_c$ stays fixed, then at 450 K the sheet resistance is 809 ohm, $L_T$ is 0.497 µm and $R_cW$ is 0.403 ohm mm, 43% above its 300 K value. The current transfers over a shorter distance, yet the contact is worse, since $L_T$ varies as $R_k^{-1/2}$ and the long-contact resistance as $R_k^{+1/2}$. In a real contact $\rho_c$ may also change with temperature; a fall to about half its value would cancel this rise. The remaining values are in the numerical output.

## Calculated quantities

```
sheet density 1.0e+13 cm^-2, mobility 1600 cm2/Vs
contact resistivity 2.0e-06 ohm cm2
contact length 2.0 um, width 100 um
sheet resistance 390.1 ohm/sq
transfer length, formula 0.7160 um
decay length, network 0.7160 um
d/L_T 2.793, coth(d/L_T) 1.0075
front resistance, formula 2.8142 ohm
front resistance, network 2.8142 ohm
front resistance times width 0.2814 ohm mm
long-contact limit times width 0.2793 ohm mm
end resistance 0.3433 ohm
current collected within one L_T 64.1 %
edge over mean current density 2.814
interface share of dissipated power 52.1 %
contact length 0.5 um: R_c W = 0.4630 ohm mm
contact length 1.0 um: R_c W = 0.3158 ohm mm
contact length 2.0 um: R_c W = 0.2814 ohm mm
contact length 4.0 um: R_c W = 0.2793 ohm mm
length for 5 % above long limit 1.330 um = 1.857 L_T
sheet under metal / between = 1.0: true L_T 0.716 um,
  apparent L_T 0.721 um, apparent rho_c 2.030e-06 ohm cm2
sheet under metal / between = 0.5: true L_T 1.013 um,
  apparent L_T 0.526 um, apparent rho_c 1.080e-06 ohm cm2
thickness/L_T 1.0, d/L_T 3: R_c/(R_sheet L_T/W) lower 1.0050, 2D 1.1426, upper 1.1676
thickness/L_T 0.5, d/L_T 3: R_c/(R_sheet L_T/W) lower 1.0050, 2D 1.0435, upper 1.0474
layer 10 nm: R_c excess at most 0.0034 %
metal 0.10 ohm/sq along flow: L_T change -0.0128 %
finger metal 0.10 ohm/sq fed at one end: total 4.312 ohm, excess 53.2 %
finger metal 0.01 ohm/sq fed at one end: total 2.979 ohm, excess 5.9 %
interface voltage scale V0 50 mV, kT/q at 300 K 25.85 mV
0.01 A/mm: edge voltage linear 2.793 mV, sinh law 2.793 mV, change -0.013 %
1.00 A/mm: edge voltage linear 279.319 mV, sinh law 175.093 mV, change -37.314 %
sheet field at contact edge, 1 A/mm: 3.90 kV/cm
edge current density, 1 A/mm, linear: 1.407e+05 A/cm2
at 450 K (mobility exponent -1.8): R_sheet 809.3 ohm/sq
  L_T 0.4971 um, R_c W 0.4026 ohm mm
```
